## Question

A Schottky gate lies on an undoped AlGaN barrier of thickness $t$, grown on GaN. The barrier is polar, and the AlGaN/GaN interface carries a positive polarisation charge $\sigma_{\rm pol}$ per area.

(a) Find the electric field in the barrier. (4 marks)

(b) Relate the gate voltage to the gate barrier height $\phi_B$, and obtain $\phi_B$ from the threshold voltage $V_{\rm th}$. (6 marks)

(c) Show that the two threshold assumptions, no buffer charge and no Fermi-level offset, are compatible. (4 marks)

(d) Find the errors caused by departures from these assumptions, and eliminate $\sigma_{\rm pol}$ by means of two barrier thicknesses. (3 marks)

(e) Evaluate $\phi_B$ for a model of a Ni gate on Al$_x$Ga$_{1-x}$N/GaN with $x$ = 0.25 and $t$ = 20 nm. (3 marks)

## Premises and conventions

The coordinate $z$ points from the gate into the GaN. The metal meets the barrier at $z=0$, and the barrier meets the GaN at $z=t$. The superscripts in $0^+$, $t^-$ and $t^+$ name the side of an interface. All charges and fields depend on $z$ alone. The elementary charge $q$ is positive, and $\phi_B$, $\Delta E_c$ and all band edges are energies.

1. The barrier has uniform permittivity $\varepsilon$ and uniform built-in polarisation. It contains no dopant charge, trapped charge or mobile charge. The GaN has permittivity $\varepsilon_G$ and its own uniform built-in polarisation.
2. The charge $\sigma_{\rm pol}$ is the difference of the built-in polarisations, $\sigma_{\rm pol}=P_{z,\rm AlGaN}-P_{z,\rm GaN}>0$. There is no other fixed charge at $z=t$.
3. The GaN holds $n_s$ electrons per area and a further buffer charge $Q_b$ per area, counted with its sign. The field vanishes deep in the GaN.
4. No current flows, so the GaN has one Fermi level $E_F$. The gate voltage $V_G$ is measured relative to the grounded channel contact. The Fermi level of the metal is therefore $E_{F,m}=E_F-qV_G$.
5. The barrier height is $\phi_B=E_c(0^+)-E_{F,m}$, and it does not depend on $V_G$. The conduction-band offset is $\Delta E_c=E_c(t^-)-E_c(t^+)>0$.
6. Threshold is the gate voltage at which the lowest electron level in the GaN reaches $E_F$, with the occupation taken at zero temperature. Hence $n_s=0$ at threshold.

The Fermi-level offset is defined as

$$\Delta = E_F-E_c(t^+).$$

It is positive when the Fermi level lies above the GaN band edge at the interface.

## Solution

### (a) Field in the barrier

Let $F$ be the $z$ component of the electric field. The displacement is $\varepsilon F+P_z$ in the barrier and $\varepsilon_G F+P_z$ in the GaN, where $P_z$ is the built-in polarisation of the layer concerned. Since there is no free sheet charge exactly at $z=t$, the displacement is continuous there:

$$\varepsilon_G F(t^+)+P_{z,\rm GaN}=\varepsilon F(t^-)+P_{z,\rm AlGaN}.$$

With the definition of $\sigma_{\rm pol}$ this becomes

$$\varepsilon_G F(t^+)-\varepsilon F(t^-)=\sigma_{\rm pol}.$$

Next, integrate Gauss's law from $t^+$ to the depth at which the field vanishes. The enclosed charge per area is $-qn_s+Q_b$, so

$$0-\varepsilon_G F(t^+)=-qn_s+Q_b ,\qquad \varepsilon_G F(t^+)=qn_s-Q_b .$$

Inserting this into the interface condition gives

$$\varepsilon F(t^-)=qn_s-Q_b-\sigma_{\rm pol}.$$

The barrier contains no charge and its polarisation is uniform, so its field is the same at every $z$ between $0$ and $t$:

$$F=-\frac{\sigma_{\rm pol}+Q_b-qn_s}{\varepsilon}.$$

The permittivity $\varepsilon_G$ has cancelled. The polarisation charge at the metal surface does not enter either: the metal supplies whatever screening charge the field requires, and the potential at that surface is fixed through $\phi_B$.

### (b) Gate voltage and barrier height

The force on an electron is $-qF$, and it equals $-dE_c/dz$. Therefore $dE_c/dz=qF$ inside the barrier. Integration over the thickness gives

$$E_c(t^-)=E_c(0^+)-\frac{q(\sigma_{\rm pol}+Q_b-qn_s)\,t}{\varepsilon}.$$

When $n_s=Q_b=0$, the band edge falls from the gate towards the GaN, because $\sigma_{\rm pol}$ is positive.

The band edge can now be followed from the metal to the channel. At the metal,

$$E_c(0^+)=E_F-qV_G+\phi_B .$$

At the heterointerface the edge steps down by $\Delta E_c$:

$$E_c(t^+)=E_F-qV_G+\phi_B-\frac{q(\sigma_{\rm pol}+Q_b-qn_s)\,t}{\varepsilon}-\Delta E_c .$$

The definition of the offset gives $E_c(t^+)=E_F-\Delta$. Equating the two expressions and solving for $V_G$ yields

$$V_G=\frac{\phi_B}{q}-\frac{\Delta E_c}{q}+\frac{\Delta}{q}-\frac{(\sigma_{\rm pol}+Q_b-qn_s)\,t}{\varepsilon}.$$

This relation holds at any gate voltage for which premises 1 to 5 are met. At threshold $n_s=0$. With the further assumptions $Q_b=0$ and $\Delta=0$ it reduces to

$$V_{\rm th}=\frac{\phi_B}{q}-\frac{\Delta E_c}{q}-\frac{\sigma_{\rm pol}t}{\varepsilon}.$$

Solving for the barrier height gives the required result:

$$\boxed{\;\frac{\phi_B}{q}=V_{\rm th}+\frac{\Delta E_c}{q}+\frac{\sigma_{\rm pol}\,t}{\varepsilon}\;}$$

The signs can be read from the band diagram. A higher gate barrier raises the channel band edge, so a more positive gate voltage is needed to bring it back to $E_F$. A larger polarisation charge or band offset lowers the channel band edge, so threshold moves to more negative voltage.

### (c) Compatibility of the threshold assumptions

With $Q_b=0$ and $n_s=0$ the GaN has no field. If its band edge also lay at $E_F$ to unlimited depth, nothing would separate the channel from the bulk. The assumptions are therefore understood as a limit, constructed as follows.

Let the buffer contain ionised acceptors with uniform charge density $-\rho$, where $\rho>0$, from the interface to a depth $w$. Let $u=z-t$ be the depth in the GaN. At threshold $n_s=0$, and Gauss's law with zero field at $u=w$ gives

$$F(u)=\frac{\rho\,(w-u)}{\varepsilon_G},\qquad 0\le u\le w .$$

The conduction band rises from the interface to the bulk by

$$U=q\int_0^w F(u)\,du=\frac{q\rho w^2}{2\varepsilon_G}.$$

Keep $U>0$ fixed. Then $w=\sqrt{2\varepsilon_G U/(q\rho)}$, and the buffer charge is

$$Q_b=-\rho w=-\sqrt{\frac{2\varepsilon_G\rho\,U}{q}} .$$

As $\rho\to0$ the charge $Q_b$ tends to zero, while the bulk band edge stays at the height $U$ above the interface edge. The first assumption is thus compatible with a separated channel.

The offset follows from the lowest electron level. Let $E_0$ be its energy above $E_c(t^+)$. By premise 6 this level lies at $E_F$ at threshold, so $\Delta=E_0$.

**Lower bound.** The kinetic energy is not negative. As $\rho\to0$ the field in the barrier keeps the sign set by $\sigma_{\rm pol}$, so the lowest point of the conduction band is $E_c(t^+)$. Hence $E_0\ge0$.

**Upper bound.** Write $F_0=F(0)=|Q_b|/\varepsilon_G$. Because the field decreases with depth, the band edge in the GaN lies nowhere above the straight line $E_c(t^+)+qF_0u$. By the variational theorem, replacing the band edge by this line cannot lower the ground-state energy. Forcing the wave function to vanish at $u=0$ cannot lower it either, since this restricts the trial functions. What remains is a triangular well with a hard wall. For effective mass $m$ its equation is

$$\psi''=\frac{2m}{\hbar^2}\,(qF_0u-E)\,\psi .$$

The decaying solution is an Airy function:

$$\psi={\rm Ai}\!\left[\left(\frac{2mqF_0}{\hbar^2}\right)^{1/3}\left(u-\frac{E}{qF_0}\right)\right].$$

Let $-a_1$ be the zero of ${\rm Ai}$ nearest the origin. The condition $\psi(0)=0$ then gives the ground-state energy, and with it the bound

$$0\le E_0\le a_1\left(\frac{\hbar^2}{2m}\right)^{1/3}(qF_0)^{2/3}.$$

Since $F_0=|Q_b|/\varepsilon_G\to0$, the upper bound tends to zero, and so does $\Delta=E_0$. At zero temperature the vanishing of the buffer charge therefore brings about the vanishing of the offset. The two assumptions are compatible.

### (d) Errors and elimination of the polarisation charge

Suppose that the voltage inserted as $V_{\rm th}$ belongs to a state with small but non-zero $n_s$, $Q_b$ and $\Delta$. Solving the general relation of part (b) for the true barrier height and subtracting it from the boxed estimate gives

$$\phi_{B,\rm est}-\phi_B=\Delta-\frac{qQ_bt}{\varepsilon}+\frac{q^2n_st}{\varepsilon}.$$

Acceptor charge in the buffer has $Q_b<0$, so its term makes the estimate too high. A positive offset and residual electrons act in the same direction. The boxed formula applies when the sum on the right is small compared with the accuracy required of $\phi_B$.

If $\sigma_{\rm pol}$ is unknown, two gates can be used on barriers of thicknesses $t_1\ne t_2$ that share the same $\phi_B$, $\Delta E_c$, $\sigma_{\rm pol}$ and $\varepsilon$. Let their threshold voltages be $V_1$ and $V_2$. Then

$$V_1=\frac{\phi_B-\Delta E_c}{q}-\frac{\sigma_{\rm pol}}{\varepsilon}t_1,\qquad
V_2=\frac{\phi_B-\Delta E_c}{q}-\frac{\sigma_{\rm pol}}{\varepsilon}t_2 .$$

Subtracting the equations gives the slope:

$$\frac{\sigma_{\rm pol}}{\varepsilon}=\frac{V_1-V_2}{t_2-t_1}.$$

Multiplying the first equation by $t_2$ and the second by $t_1$, and then subtracting, removes the slope:

$$\frac{\phi_B}{q}=\frac{\Delta E_c}{q}+\frac{t_2V_1-t_1V_2}{t_2-t_1}.$$

The band offset must still be known, because threshold voltages determine the difference $\phi_B-\Delta E_c$ and not its two parts.

### (e) Numerical illustration

The model has the geometry of a Ni gate on Al$_x$Ga$_{1-x}$N/GaN. Its threshold voltage is a reading made up for the exercise. The polarisation charge, the permittivity and the band offset are assumed parameters, so the resulting barrier height belongs to the model.

| Quantity | Value | Status |
|---|---|---|
| Aluminium fraction $x$ | 0.25 | given |
| Barrier thickness $t$ | 20 nm | given |
| Threshold voltage $V_{\rm th}$ | −3.5 V | given |
| Polarisation charge $\sigma_{\rm pol}/q$ | 1.2 × 10¹³ cm⁻² | assumed |
| Relative permittivity $\varepsilon/\varepsilon_0$ | 10 | assumed |
| Band offset $\Delta E_c$ | 0.35 eV | assumed |

The polarisation charge per area is 0.0192 C/m². The magnitude of the barrier field at threshold is 2.17 MV/cm, and the voltage across the barrier is

$\sigma_{\rm pol}t/\varepsilon$ = 4.34 V.

The boxed formula then gives

$\phi_B/q$ = (−3.5 V) + (0.350 V) + (4.34 V) = 1.19 V.

The gate barrier height of the model is therefore **$\phi_B$ = 1.19 eV**.

**Check along the band diagram.** Measure energies from $E_F$ in the GaN. At threshold the metal Fermi level lies at 3.50 eV, and the barrier band edge at the gate lies at 4.69 eV. Across the barrier the edge falls by 4.34 eV and arrives at 0.350 eV. This equals $\Delta E_c$, so the step at the heterointerface brings the GaN band edge to $E_F$, as the threshold condition requires.

**Sensitivity to thickness.** At fixed $V_{\rm th}$, differentiating the boxed formula gives $\partial\phi_B/\partial t=q\sigma_{\rm pol}/\varepsilon$. In this model, overstating the barrier thickness by 1 nm raises the inferred barrier height by 0.217 eV.